# Why KAI holds for aligned elliptical domains and fails for mixed orientations: a numerical check

```python
"""
Result under test: the KAI law X = 1 - exp(-Xe), Xe = pi*va*vb*J*t^3/3, is
exact for elliptical domains with one common orientation and a common growth
clock; with several orientations it overestimates the switched fraction X.
va, vb : wall speeds along the long and short axes (nm/ns)
J      : nucleation rate (1/(nm^2 ns)); t : time (ns)
An extended domain grows freely through everything, even if its nucleus lies
in switched material (a phantom). A real domain starts in unswitched material
and fills only the part of its free ellipse that is connected to its nucleus
through material not held by other domains.
"""
import heapq
import numpy as np

va, vb, J = 2.0, 0.5, 1.0e-6
t_max, n, h = 125.0, 200, 4.0      # last time (ns), cells per side, cell (nm)
box = n * h
rng = np.random.default_rng(2024)


def travel(dx, dy, angle):
    """Free travel time (ns) for a domain whose long axis lies at angle."""
    u = dx * np.cos(angle) + dy * np.sin(angle)
    w = -dx * np.sin(angle) + dy * np.cos(angle)
    return np.hypot(u / va, w / vb)


def kai(t):
    return 1 - np.exp(-np.pi * va * vb * J * np.asarray(t) ** 3 / 3)


# ---- extended coverage of one point, by direct sampling of nuclei ----
def sampled_coverage(t, random_axes, trials=40000):
    reach = va * t
    counts = rng.poisson(J * np.pi * reach**2 * t, trials)
    total = counts.sum()
    trial = np.repeat(np.arange(trials), counts)
    r = reach * np.sqrt(rng.random(total))
    phi = 2 * np.pi * rng.random(total)
    angle = np.pi * rng.random(total) if random_axes else 0.5
    birth = t * rng.random(total)
    hit = birth + travel(r * np.cos(phi), r * np.sin(phi), angle) <= t
    return np.mean(np.bincount(trial[hit], minlength=trials) > 0)


cover_one = sampled_coverage(90.0, False)
cover_any = sampled_coverage(90.0, True)
# sampling error is about 0.0025
assert abs(cover_one - kai(90.0)) < 0.0125
assert abs(cover_any - kai(90.0)) < 0.0125

# ---- do phantoms stay hidden inside their host? ----
px, py, qx, qy = rng.uniform(-200, 200, (4, 100000))
host_time = travel(qx, qy, 0.4)
phantom_same = travel(px, py, 0.4) + travel(qx - px, qy - py, 0.4)
phantom_turned = (travel(px, py, 0.4)
                  + travel(qx - px, qy - py, 0.4 + np.pi / 2))
assert np.min(phantom_same - host_time) > -1e-9
assert np.min(phantom_turned - host_time) < -1.0

# equal circles, radius coefficient c: growth by age against a common clock
c, t_birth, x_birth, t_look = 10.0, 81.0, 85.0, 100.0
host_radius = c * np.sqrt(t_look)
tip_age = x_birth + c * np.sqrt(t_look - t_birth)
tip_clock = x_birth + c * (np.sqrt(t_look) - np.sqrt(t_birth))
assert x_birth < c * np.sqrt(t_birth)
assert tip_age > host_radius > tip_clock

# ---- growth with blocking on a periodic grid ----
row, col = np.divmod(np.arange(n * n), n)
neighbours = np.stack([((row + i) % n) * n + (col + j) % n
                       for i in (-1, 0, 1) for j in (-1, 0, 1)
                       if (i, j) != (0, 0)], axis=1).tolist()


def free_arrivals(cells, births, angles):
    maps = np.empty((len(cells), n * n))
    for k, cell in enumerate(cells):
        dx = ((col - col[cell] + n // 2) % n - n // 2) * h
        dy = ((row - row[cell] + n // 2) % n - n // 2) * h
        maps[k] = births[k] + travel(dx, dy, angles[k])
    return maps


def grow(maps, cells, births):
    """Real switching time of each cell, and which nuclei were real."""
    owner = [-1] * (n * n)
    when = np.full(n * n, np.inf)
    heap = [(float(b), k, int(q)) for k, (b, q) in enumerate(zip(births, cells))]
    heapq.heapify(heap)
    while heap:
        time, k, cell = heapq.heappop(heap)
        if owner[cell] >= 0:
            continue
        owner[cell] = k
        when[cell] = time
        free = maps[k]
        for q in neighbours[cell]:
            if owner[q] < 0:
                arrival = float(free[q])
                if arrival < time:
                    arrival = time
                if arrival <= t_max:
                    heapq.heappush(heap, (arrival, k, q))
    real = np.array([owner[int(q)] == k for k, q in enumerate(cells)])
    return when, real


# two simultaneous nuclei with crossed axes
d, L = 60.0, 40.0
middle = (n // 2) * n + n // 2
pair = np.array([middle, middle - int(d / h)])
pair_maps = free_arrivals(pair, [0.0, 0.0], [np.pi / 2, 0.0])
pair_when, _ = grow(pair_maps, pair, [0.0, 0.0])
target = middle + int(L / h)
pair_counted, pair_real = pair_maps[:, target].min(), pair_when[target]
assert abs(pair_counted - (d + L) / va) < 1e-6
assert abs(pair_real - L / vb) < 1e-6

# ensembles; each compares real and extended growth for the same events
times = np.arange(40.0, 121.0, 2.0)


def losses(mode, runs):
    """Loss from phantom nuclei and loss from blocking, for each run."""
    result = []
    for _ in range(runs):
        m = rng.poisson(J * box**2 * t_max)
        cells = rng.integers(0, n * n, m)
        births = t_max * rng.random(m)
        if mode == "one":
            angles = np.full(m, np.pi / 6)
        elif mode == "two":
            angles = rng.integers(0, 2, m) * np.pi / 2
        else:
            angles = np.pi * rng.random(m)
        maps = free_arrivals(cells, births, angles)
        when, real = grow(maps, cells, births)
        extended, passing = maps.min(axis=0), maps[real].min(axis=0)
        x_ext, x_pass, x_real = [np.array([np.mean(f <= t) for t in times])
                                 for f in (extended, passing, when)]
        result.append([x_ext - x_pass, x_pass - x_real])
    return np.array(result)


runs = 8
control = losses("one", 3).sum(axis=1).max()
assert control < 0.005             # only the grid error may remain
at = {t: int(np.argmin(abs(times - t))) for t in (60, 80, 100, 120)}
summary = {}
for mode in ("two", "any"):
    parts = losses(mode, runs)
    total = parts.sum(axis=1)
    mean = total.mean(axis=0)
    error = total.std(axis=0, ddof=1) / np.sqrt(runs)
    i = at[100]
    assert mean[i] > 2 * control and mean[i] > 3 * error[i]
    assert parts[:, 1, i].mean() > control
    summary[mode] = (mean, error, parts.mean(axis=0))


def exponent(x1, x2, t1=60.0, t2=120.0):
    return np.log(np.log(1 - x2) / np.log(1 - x1)) / np.log(t2 / t1)


t_half = (3 * np.log(2) / (np.pi * va * vb * J)) ** (1 / 3)
assert abs(kai(t_half) - 0.5) < 1e-12

# ---- neglected effects, rough values for an epitaxial PZT capacitor ----
thickness, voltage = 100.0, 2.0            # nm, V
field = voltage / thickness * 10           # MV/cm
activation, spread = 1.0, 0.10             # MV/cm, relative field spread
polarization, side, resistance = 30.0, 5.0, 50.0   # uC/cm2, um, ohm
nucleus, heat_capacity = 3.0, 3.0          # nm, J/(cm3 K)
nodes, weights = np.polynomial.hermite_e.hermegauss(15)
weights = weights / weights.sum()
speed = np.exp(-activation / field * (1 / (1 + spread * nodes) - 1))


def spread_fraction(t):
    return np.sum(weights * (1 - (1 - kai(t)) ** (speed**2)))


v_mean = np.sqrt(va * vb)
xe_nucleus = np.pi * J / (3 * v_mean) * ((nucleus + v_mean * 100)**3 - nucleus**3)
x_nucleus = 1 - np.exp(-xe_nucleus)
edge_area = 1 - (1 - 2 * va * t_half / (side * 1000)) ** 2
fine = np.linspace(1, 150, 3000)
peak_rate = np.gradient(kai(fine), fine).max()                  # 1/ns
charge = 2 * polarization * 1e-6 * (side * 1e-4) ** 2           # C
drop = charge * peak_rate * 1e9 * resistance                   # V
slowing = 1 - np.exp(-activation / field * (1 / (1 - drop / voltage) - 1))
heating = 2 * polarization * 1e-6 * field * 1e6 / heat_capacity  # K

print(f"wall speeds, long and short axis: {va:.1f}, {vb:.1f} nm/ns")
print(f"nucleation rate: {J * 1e6:.1f} per um2 per ns")
print(f"grid: box {box:.0f} nm, cell {h:.0f} nm; runs per case: {runs}")
print(f"extended coverage at 90 ns, formula: {kai(90.0):.4f}")
print(f"  sampled, one orientation: {cover_one:.4f}")
print(f"  sampled, random orientations: {cover_any:.4f}")
print(f"sqrt-age circles, coefficient: {c:.0f} nm/ns^0.5")
print(f"  phantom born at {x_birth:.0f} nm, {t_birth:.0f} ns; seen at {t_look:.0f} ns")
print(f"  host radius: {host_radius:.1f} nm")
print(f"  phantom tip, growth by age: {tip_age:.1f} nm")
print(f"  phantom tip, common clock: {tip_clock:.1f} nm")
print(f"crossed pair: d = {d:.0f} nm, L = {L:.0f} nm")
print(f"  walls meet at: {d / (va + vb):.1f} ns")
print(f"  target counted as switched at: {pair_counted:.1f} ns")
print(f"  target really switched at: {pair_real:.1f} ns")
print(f"aligned control, largest loss (grid error): {control:.5f}")
for mode, name in (("two", "two perpendicular axes"), ("any", "uniformly random axes")):
    mean, error, parts = summary[mode]
    print(f"{name}: KAI fraction, loss +- standard error")
    for t, i in at.items():
        print(f"  {t} ns: {kai(t):.4f}, {mean[i]:.4f} +- {error[i]:.4f}")
    i = at[100]
    print(f"  at 100 ns: phantom part {parts[0, i]:.4f}, blocking part {parts[1, i]:.4f}")
    corrected = kai(times) - mean
    print(f"  half-switching time: {np.interp(0.5, corrected, times):.2f} ns")
    n_app = exponent(corrected[at[60]], corrected[at[120]])
    print(f"  apparent exponent, 60 to 120 ns: {n_app:.3f}")
print(f"KAI half-switching time: {t_half:.2f} ns")
print(f"KAI exponent, 60 to 120 ns: {exponent(kai(60), kai(120)):.3f}")
print(f"film {thickness:.0f} nm, {voltage:.1f} V, field {field:.2f} MV/cm")
print(f"activation field {activation:.1f} MV/cm, field spread {100 * spread:.0f} %")
print(f"  KAI with field spread, fraction at 100 ns: {spread_fraction(100):.4f}")
n_spread = exponent(spread_fraction(60), spread_fraction(120))
print(f"  apparent exponent with field spread: {n_spread:.3f}")
print(f"nucleus of the domain's shape, geometric-mean radius {nucleus:.0f} nm: extended-law fraction at 100 ns {x_nucleus:.4f}")
print(f"electrode side {side:.0f} um: area within edge reach {100 * edge_area:.1f} %")
print(f"polarization {polarization:.0f} uC/cm2, series resistance {resistance:.0f} ohm")
print(f"  voltage drop at peak switching current {1000 * drop:.1f} mV, wall slowing {100 * slowing:.1f} %")
print(f"heat capacity {heat_capacity:.0f} J/(cm3 K): adiabatic heating {heating:.1f} K")
print("checks complete")
```

Running it gives:

```
wall speeds, long and short axis: 2.0, 0.5 nm/ns
nucleation rate: 1.0 per um2 per ns
grid: box 800 nm, cell 4 nm; runs per case: 8
extended coverage at 90 ns, formula: 0.5339
  sampled, one orientation: 0.5341
  sampled, random orientations: 0.5366
sqrt-age circles, coefficient: 10 nm/ns^0.5
  phantom born at 85 nm, 81 ns; seen at 100 ns
  host radius: 100.0 nm
  phantom tip, growth by age: 128.6 nm
  phantom tip, common clock: 95.0 nm
crossed pair: d = 60 nm, L = 40 nm
  walls meet at: 24.0 ns
  target counted as switched at: 50.0 ns
  target really switched at: 80.0 ns
aligned control, largest loss (grid error): 0.00010
two perpendicular axes: KAI fraction, loss +- standard error
  60 ns: 0.2024, 0.0013 +- 0.0003
  80 ns: 0.4150, 0.0094 +- 0.0012
  100 ns: 0.6491, 0.0242 +- 0.0027
  120 ns: 0.8363, 0.0331 +- 0.0025
  at 100 ns: phantom part 0.0045, blocking part 0.0197
  half-switching time: 88.45 ns
  apparent exponent, 60 to 120 ns: 2.856
uniformly random axes: KAI fraction, loss +- standard error
  60 ns: 0.2024, 0.0015 +- 0.0005
  80 ns: 0.4150, 0.0070 +- 0.0012
  100 ns: 0.6491, 0.0175 +- 0.0018
  120 ns: 0.8363, 0.0259 +- 0.0022
  at 100 ns: phantom part 0.0034, blocking part 0.0141
  half-switching time: 88.07 ns
  apparent exponent, 60 to 120 ns: 2.890
KAI half-switching time: 87.15 ns
KAI exponent, 60 to 120 ns: 3.000
film 100 nm, 2.0 V, field 0.20 MV/cm
activation field 1.0 MV/cm, field spread 10 %
  KAI with field spread, fraction at 100 ns: 0.6164
  apparent exponent with field spread: 2.293
nucleus of the domain's shape, geometric-mean radius 3 nm: extended-law fraction at 100 ns 0.6815
electrode side 5 um: area within edge reach 13.5 %
polarization 30 uC/cm2, series resistance 50 ohm
  voltage drop at peak switching current 9.0 mV, wall slowing 2.2 %
heat capacity 3 J/(cm3 K): adiabatic heating 4.0 K
checks complete
```
